# Multipole lens heating under dipole illumination

## Statement

A thin disc of radius $R$ and constant thermal conductivity $k$ has its edge held at a fixed temperature. Two equal point-like heat spots lie at opposite points of radius $s<R$, at the azimuths $\phi=0$ and $\phi=\pi$. Together they absorb the power $p$ per unit thickness. In the steady state, the temperature rise $T$ above the edge temperature for $r<s$ is

$$T(r,\phi)=\frac{p}{2\pi k}\ln\frac{R}{s}+\sum_{m=2,4,6,\dots}T_m(r,\phi),$$

$$T_m=\frac{p}{2\pi k\,m}\left(\frac{r}{s}\right)^m\left[1-\left(\frac{s}{R}\right)^{2m}\right]\cos m\phi .$$

For $s<r<R$ the constant is replaced by $\frac{p}{2\pi k}\ln\frac{R}{r}$, and the harmonics are

$$T_m=\frac{p}{2\pi k\,m}\left[\left(\frac{s}{r}\right)^m-\left(\frac{rs}{R^2}\right)^m\right]\cos m\phi .$$

Odd harmonics vanish. The term $m=2$ produces astigmatism.

**Premises.** The faces of the disc are insulated and absorption is uniform through its thickness $L$, so $T$ does not depend on the axial coordinate. The total absorbed power is $P=pL$. The heat equation is then two-dimensional:

$$k\nabla^2T=-\frac p2\left[\delta^2(\mathbf r-s\hat{\mathbf x})+\delta^2(\mathbf r+s\hat{\mathbf x})\right],\qquad T(R,\phi)=0 .$$

## Consequences for the wavefront

**The quadrupole leads.** Write $A_m(r)$ for the factor of $\cos m\phi$ in $T_m$ at $r<s$, and let $v=(s/R)^2$. Then

$$\frac{A_{m+2}}{A_m}=\left(\frac rs\right)^2\,\frac{(1-v^{m+2})/(m+2)}{(1-v^m)/m}.$$

Since $(1-v^m)/m=\int_v^1 t^{m-1}\,dt$ decreases as $m$ grows, the ratio is smaller than $(r/s)^2$. Hence $m=2$ has the largest amplitude of all azimuthally varying terms at every $0<r<s$.

**Astigmatism coefficient.** Let the optical path change be $W=BLT$, with a constant scalar coefficient $B$ and positive $W$ meaning a longer path. Let the clear pupil radius be $a$, with $s<a\le R$, and set $\rho=r/a$, $\sigma=s/a$, $\tau=a/R$. The coefficient $C_2$ of the Zernike polynomial $\rho^2\cos2\phi$ is

$$C_2=\frac{BP}{4\pi k}\,\sigma^2\left(3-2\sigma^2-\tau^4\right).$$

To prove this, write the $m=2$ part of $W$ as $\frac{BP}{4\pi k}\,g(\rho)\cos2\phi$. The statement gives

$$g=\begin{cases}\rho^2/\sigma^2-\rho^2\sigma^2\tau^4,&\rho<\sigma,\\ \sigma^2/\rho^2-\rho^2\sigma^2\tau^4,&\rho>\sigma.\end{cases}$$

The squared norm of $\rho^2\cos2\phi$ on the unit disc is $\pi/6$. Orthogonality of the Zernike polynomials therefore gives the projection

$$6\int_0^1 g\,\rho^3\,d\rho=6\left[\frac{\sigma^4}{6}+\frac{\sigma^2(1-\sigma^2)}{2}-\frac{\sigma^2\tau^4}{6}\right]=\sigma^2(3-2\sigma^2-\tau^4).$$

The thickness has cancelled at fixed $P$. The root-mean-square wavefront error of this Zernike term is $|C_2|/\sqrt6$.

Setting the derivative with respect to $\sigma^2$ to zero gives the largest coefficient at $\sigma^2=(3-\tau^4)/4$. This lies between $1/2$ and $3/4$, hence inside the pupil.

**Orientation.** Turning the dipole by $90^\circ$ replaces $\cos2\phi$ by $\cos(2\phi-\pi)=-\cos2\phi$ and reverses the sign of $C_2$. By linearity, two crossed dipoles of equal power and equal $s$ cancel the $m=2$ term.

## First derivation: angular projection and a radial jump

Define the angular averages

$$f_0(r)=\frac1{2\pi}\int_0^{2\pi}T\,d\phi,\qquad f_m(r)=\frac1\pi\int_0^{2\pi}T\cos m\phi\,d\phi\quad(m\ge1).$$

In polar coordinates a point source at $(s,\phi_0)$ is $\delta(r-s)\,\delta(\phi-\phi_0)/r$. Multiply the heat equation by $\cos m\phi/\pi$ and integrate over $\phi$. Two integrations by parts turn $\partial^2T/\partial\phi^2$ into $-m^2f_m$, with boundary terms that cancel by periodicity:

$$f_m''+\frac{f_m'}r-\frac{m^2}{r^2}f_m=-\frac{p}{2\pi ks}\left[1+(-1)^m\right]\delta(r-s).$$

**Odd harmonics.** For odd $m$ the right side vanishes. The solutions are $r^m$ and $r^{-m}$. Boundedness at the centre removes $r^{-m}$, and the edge condition removes $r^m$, so $f_m=0$. The projections on $\sin m\phi$ vanish in the same way, because $\sin0=\sin m\pi=0$.

**Even harmonics.** For even $m\ge2$ the right side is $-\frac{p}{\pi ks}\delta(r-s)$. A discontinuity of $f_m$ would put a derivative of a delta function into $f_m''$, and the source contains none. Hence $f_m$ is continuous at $r=s$, while its slope obeys

$$f_m'(s^+)-f_m'(s^-)=-\frac{p}{\pi ks}.$$

The solution bounded at the centre and the solution vanishing at the edge are

$$f_m=A\left(\frac rs\right)^m\ (r<s),\qquad f_m=D\left[\left(\frac sr\right)^m-\left(\frac{rs}{R^2}\right)^m\right]\ (r>s).$$

With $u=(s/R)^{2m}$, continuity gives $A=D(1-u)$. The two slopes at $s$ are

$$f_m'(s^+)=-\frac{mD}{s}(1+u),\qquad f_m'(s^-)=\frac{mD}{s}(1-u).$$

Their difference is $-2mD/s$. The jump condition therefore yields

$$D=\frac{p}{2\pi km},\qquad A=\frac{p}{2\pi km}\left[1-\left(\frac sR\right)^{2m}\right].$$

These are the stated amplitudes on both sides of the spots.

**Mean term.** For $m=0$ the normalisation of $f_0$ gives the source $-\frac{p}{2\pi ks}\delta(r-s)$. The bounded inner solution is a constant, and the outer one is $E\ln(R/r)$. The slope jump $-E/s$ gives $E=p/(2\pi k)$, and continuity gives the inner constant $\frac{p}{2\pi k}\ln(R/s)$. The heat leaving through the edge is $-2\pi Rk\,f_0'(R)=p$, as energy conservation requires. $\square$

## Second derivation: image sources and a complex logarithm

Represent a point of the disc by $z=re^{i\phi}$. Consider the closed form

$$T=\frac{p}{4\pi k}\ln\left|\frac{R^4-s^2z^2}{R^2(z^2-s^2)}\right| .$$

**It solves the problem.** Three properties have to be checked.

1. *Harmonic away from the spots.* The zeros of the numerator lie at $z=\pm R^2/s$, outside the disc. Those of the denominator lie at $z=\pm s$. Elsewhere in the disc $T$ is the logarithm of the modulus of a nonzero analytic function, so $\nabla^2T=0$.
2. *Correct power.* Near $z=s$, $T$ equals $-\frac{p}{4\pi k}\ln|z-s|$ plus a smooth function. The heat flowing out of a circle of vanishing radius $\epsilon$ about this point is $k\,(2\pi\epsilon)\,\frac{p}{4\pi k\epsilon}=p/2$. The same holds at $z=-s$.
3. *Edge condition.* On $|z|=R$ one has $R^4=z^2\bar z^2$. Thus $|R^4-s^2z^2|=|z|^2|\bar z^2-s^2|=R^2|z^2-s^2|$, the logarithm is that of 1, and $T=0$.

The difference between two solutions with these properties is harmonic throughout the disc and zero on its edge. By the maximum principle it vanishes, so the closed form is the solution.

**Expansion inside the spots.** For $r<s$, factor out the constants:

$$T=\frac{p}{4\pi k}\left[2\ln\frac Rs+\ln\left|1-\frac{s^2z^2}{R^4}\right|-\ln\left|1-\frac{z^2}{s^2}\right|\right].$$

For $|w|<1$, the real part of the logarithmic series is $\ln|1-w|=-\sum_{n\ge1}\mathrm{Re}(w^n)/n$. Both arguments satisfy this condition, and $\mathrm{Re}\,z^{2n}=r^{2n}\cos2n\phi$. Hence

$$T=\frac{p}{2\pi k}\ln\frac Rs+\frac{p}{4\pi k}\sum_{n=1}^{\infty}\frac1n\left[\left(\frac rs\right)^{2n}-\left(\frac{rs}{R^2}\right)^{2n}\right]\cos2n\phi .$$

Put $m=2n$, so that $1/n=2/m$, and use $rs/R^2=(r/s)(s/R)^2$. Each term becomes the stated $T_m$.

**Expansion outside the spots.** For $s<r<R$, write $\ln|z^2-s^2|=2\ln r+\ln|1-s^2/z^2|$. The same series now gives $(s/r)^m$ in place of $(r/s)^m$, and the constant becomes $\frac{p}{2\pi k}\ln(R/r)$. $\square$

## Spots of finite size

Replace each point by a uniformly heated circle of radius $b$, with $b<s$ and $s+b\le a$. A unit source at $z'$ produces the temperature

$$G(z,z')=\frac1{2\pi k}\ln\left|\frac{R^2-\bar z'z}{R(z-z')}\right| .$$

As a function of the source position $z'$, this is harmonic away from $z'=z$. Its average over a circular spot that does not contain $z$ therefore equals its value at the spot centre. The stated harmonics consequently remain unchanged for $r<s-b$.

The pupil coefficient does change, since the pupil includes the heated circles. Measure lengths in units of $a$, set $\eta=b/a$, and let a source point be $\zeta=\sigma+w$ with complex $w$. Together with its opposite partner, this point contributes in proportion to

$$\mathrm{Re}\left[(3-\tau^4)\zeta^2-2\zeta^3\bar\zeta\right].$$

Averaging over the angle of $w$ gives $\sigma^2$ for $\zeta^2$ and $\sigma^4+3\sigma^2|w|^2$ for $\zeta^3\bar\zeta$. The mean of $|w|^2$ over the uniform circle is $\eta^2/2$. Therefore

$$C_2=\frac{BP}{4\pi k}\,\sigma^2\left(3-2\sigma^2-3\eta^2-\tau^4\right).$$

## Worked model: a silica pupil element

Consider a model of a fused silica pupil element in a scanner working at 248 nm. Its conductivity is assumed to be 1.4 W/(m K), and its path coefficient $B$ is assumed to be 10⁻⁵ K⁻¹. The results below belong to this model.

The given dimensions are $R=$ 100 mm, $a=$ 80 mm, $s=$ 60 mm, $b=$ 12 mm and $L=$ 40 mm. The total absorbed power is 10 mW, so $p=$ 0.250 W/m. At $r=$ 30 mm, which is smaller than $s-b$, the harmonic amplitudes are as follows.

| $m$ | Amplitude of $\cos m\phi$ in mK |
|---|---|
| 2 | 3.09 |
| 4 | 0.437 |
| 6 | 0.0739 |

For point spots, $C_2=$ 4.69 nm. For the circles of finite radius, $C_2=$ 4.47 nm, or 0.0180 wavelengths. The corresponding root-mean-square error of this Zernike term is 1.82 nm. With point spots, the largest coefficient would occur at $s=$ 64.4 mm.

## What each route assumes

Both routes assume steady conduction, constant $k$, insulated faces, axially uniform absorption, equal opposite spots and a circular edge at fixed temperature.

**The angular projection** assumes that a solution exists and is bounded at the centre. It uses the rotational symmetry of the disc to separate the harmonics, and it fixes each one by continuity, a slope jump and the edge condition. It needs neither a closed form for $T$ nor the summation of a series.

**The image construction** assumes no prior existence of a solution, because it exhibits one. It uses the analytic character of the complex logarithm, the identity $R^2=z\bar z$ on the edge and the maximum principle for uniqueness. Its harmonics follow from the logarithmic series, expanded separately for $r<s$ and $s<r<R$, with no radial differential equation to solve.